# Thermal noise of the square-law MOSFET: the factor $\gamma$

**Lecturer:** An n-channel MOSFET has channel width $W$ and length $L$. The coordinate $x$ runs from the source at $x=0$ to the drain at $x=L$, and $V(x)$ is the channel potential relative to the source. The current $I$ counts as positive when it enters at the drain. We want the spectral density $S_{id}$ of the drain current noise, one-sided and per hertz, with all terminal voltages held fixed.

**Student:** Which premises go in? I'd like to know what I am agreeing to.

**Lecturer:** These six.

1. The channel is in strong inversion and the gradual-channel approximation holds. The mobile charge per area has magnitude $C_{ox}(V_{ov}-V)$, where $V_{ov}=V_{GS}-V_T>0$ and $V_T$ is the same all along the channel.
2. Electrons move by drift with a constant mobility $\mu$.
3. The frequency $f$ is low enough for the current to be the same at every $x$ at each instant.
4. Each short slice of channel is in local equilibrium at the lattice temperature $T$. It produces Nyquist noise, and different slices are statistically independent. The classical form of Nyquist's theorem applies, which requires $hf\ll kT$.
5. The fluctuations are small, so the noise strength of a slice is evaluated on the noise-free potential profile.
6. Thermal noise of the channel is the sole noise source, and the contacts have no resistance.

We take $0\le V_{DS}\le V_{ov}$. At the upper end the mobile charge at the drain vanishes, so $V_{DSsat}=V_{ov}$.

## The current without noise

**Lecturer:** Write $b=\mu C_{ox}W$ and define

$$g(V)=b\,(V_{ov}-V).$$

A slice of length $\Delta x$ has the conductance $g/\Delta x$. Premises 1 and 2 then give

$$I_D=g(V)\,\frac{dV}{dx}.$$

**Student:** Electrons flow from source to drain. Shouldn't there be a minus sign?

**Lecturer:** The potential rises toward the drain, so the field points toward the source, and so does the conventional current. That current enters at the drain, which is our positive direction. The sign is therefore plus.

Now introduce the integral of $g$,

$$\Phi(V)=\int_0^V g(V')\,dV'=b\left(V_{ov}V-\tfrac12V^2\right).$$

Since $g\,dV/dx=d\Phi/dx$ and $I_D$ is uniform, integration over the channel gives

$$I_D L=\Phi(V_{DS}).$$

Define

$$\eta=1-\frac{V_{DS}}{V_{DSsat}},\qquad V_{DS}=(1-\eta)V_{ov}.$$

Inserting this,

$$I_D=\frac{bV_{ov}^2}{L}\left[(1-\eta)-\tfrac12(1-\eta)^2\right]=\frac{bV_{ov}^2}{2L}\,(1-\eta^2).$$

So $\eta=1$ means zero drain voltage and $\eta=0$ means the edge of saturation.

## From slice noise to drain noise

**Lecturer:** Cut the channel into $N$ slices of lengths $\Delta x_j$, with potentials $V_{j-1}$ and $V_j$ at the ends of slice $j$. Integrating the current law over one slice gives its noise-free current. In parallel sits its noise current source $i_j$:

$$I(t)=\frac{\Phi(V_j)-\Phi(V_{j-1})}{\Delta x_j}+i_j(t).$$

By premise 3, the same $I(t)$ stands on the left for every slice. Multiply by $\Delta x_j$ and add all slices. The differences of $\Phi$ telescope:

$$I(t)\,L=\Phi(V_N)-\Phi(V_0)+\sum_j i_j(t)\,\Delta x_j.$$

The ends are held at $V_0=0$ and $V_N=V_{DS}$, so the first two terms equal $I_DL$. What remains is the fluctuation

$$\delta I(t)=\sum_j\frac{\Delta x_j}{L}\,i_j(t).$$

**Student:** That was too quick. A noisy slice in the middle shakes the potential of its neighbours. This changes their charge and hence their conductance. Where did that effect go?

**Lecturer:** It sits inside $\Phi$. Take three slices of equal length $\Delta x$ and linearise. The inner potentials fluctuate by $\delta V_1$ and $\delta V_2$, and $\delta\Phi=g\,\delta V$. With $g_1=g(V_1)$ and $g_2=g(V_2)$,

$$\delta I=\frac{g_1\delta V_1}{\Delta x}+i_1,$$

$$\delta I=\frac{g_2\delta V_2-g_1\delta V_1}{\Delta x}+i_2,$$

$$\delta I=-\frac{g_2\delta V_2}{\Delta x}+i_3.$$

The middle line contains both the changed voltage across the slice and the changed charge within it. Add the three lines. The terms in $\delta V_1$ and $\delta V_2$ cancel, and $\delta I=(i_1+i_2+i_3)/3$ remains. Each source enters with the weight $\Delta x/L$, whatever the local conductance.

**Student:** Then where does the local conductance matter at all?

**Lecturer:** In the strength of each source. Nyquist's theorem gives slice $j$ the current noise density

$$S_{i_j}=4kT\,\frac{g_j}{\Delta x_j}.$$

Independent sources add in their spectral densities, with squared weights:

$$S_{id}=\sum_j\left(\frac{\Delta x_j}{L}\right)^2 4kT\,\frac{g_j}{\Delta x_j}=\frac{4kT}{L^2}\sum_j g_j\,\Delta x_j.$$

For ever finer slices the sum becomes an integral,

$$S_{id}=\frac{4kT}{L^2}\int_0^L g\big(V(x)\big)\,dx.$$

## The integral

**Student:** You need $V(x)$ for that.

**Lecturer:** A change of variable avoids it. For $V_{DS}>0$ the current law gives $dx=g\,dV/I_D$, hence

$$S_{id}=\frac{4kT}{L^2I_D}\int_0^{V_{DS}}g^2(V)\,dV.$$

With $u=V_{ov}-V$, which runs from $V_{ov}$ down to $\eta V_{ov}$,

$$\int_0^{V_{DS}}g^2\,dV=b^2\int_{\eta V_{ov}}^{V_{ov}}u^2\,du=\frac{b^2V_{ov}^3}{3}\,(1-\eta^3).$$

Divide by the current found above:

$$S_{id}=\frac{4kT}{L^2}\cdot\frac{b^2V_{ov}^3(1-\eta^3)}{3}\cdot\frac{2L}{bV_{ov}^2(1-\eta^2)}=4kT\,\frac{bV_{ov}}{L}\cdot\frac23\,\frac{1-\eta^3}{1-\eta^2}.$$

The factor $bV_{ov}/L$ is the channel conductance at zero drain voltage,

$$g_{d0}=\left.\frac{dI_D}{dV_{DS}}\right|_{V_{DS}=0}=\mu C_{ox}\frac WL\,(V_{GS}-V_T).$$

Finally, $1-\eta^3=(1-\eta)(1+\eta+\eta^2)$ and $1-\eta^2=(1-\eta)(1+\eta)$. The common factor $1-\eta$ cancels:

$$\boxed{S_{id}=4kT\,\gamma\,g_{d0},\qquad \gamma=\frac23\,\frac{1+\eta+\eta^2}{1+\eta}}$$

**Student:** You divided by $I_D$ and cancelled $1-\eta$. Both are zero at $V_{DS}=0$, and that is where my switch sits.

**Lecturer:** At that point go back to the integral over $x$, which contains no division by the current. With $V_{DS}=0$ the noise-free profile is $V=0$ everywhere, so $g=bV_{ov}$ is constant and

$$S_{id}=\frac{4kT}{L^2}\,bV_{ov}L=4kT\,g_{d0}.$$

This is $\gamma=1$. The boxed formula gives $\frac23\cdot\frac32=1$ at $\eta=1$, so it covers this point too.

**Student:** But no mean current flows there. What is left to fluctuate?

**Lecturer:** The sources $i_j$ have zero mean but nonzero spectral density, and that density depends on $T$ and $g_j$, with no reference to $I_D$. At $V_{DS}=0$ the channel is a conductor in equilibrium with conductance $g_{d0}$, and the result is Nyquist's theorem for the whole channel.

## Between the switch and saturation

**Student:** At $\eta=0$ the formula gives $2/3$. Does $\gamma$ fall steadily on the way there, or could it dip below and return?

**Lecturer:** Differentiate:

$$\frac{d\gamma}{d\eta}=\frac23\,\frac{(1+2\eta)(1+\eta)-(1+\eta+\eta^2)}{(1+\eta)^2}=\frac23\,\frac{\eta(2+\eta)}{(1+\eta)^2}.$$

This is positive for $0<\eta\le1$. Since $\eta$ decreases as $V_{DS}$ rises, $\gamma$ falls steadily from 1 to $2/3$.

For $V_{DS}>V_{DSsat}$ one more premise is needed: the channel keeps the profile and length it had at the edge of saturation, and the region that takes up the extra voltage adds no noise. Then $\gamma$ stays at $2/3$.

**Student:** Can I see the $2/3$ without the algebra in $\eta$?

**Lecturer:** Divide the integral for $S_{id}$ by $4kTg_{d0}$:

$$\gamma=\frac1L\int_0^L\frac{V_{ov}-V(x)}{V_{ov}}\,dx.$$

So $\gamma$ is the mean mobile charge density in the channel divided by its value at the source end. The current law in terms of $u$ reads $I_D=-b\,u\,du/dx$. Integrating from the source,

$$u^2=V_{ov}^2-\frac{2I_Dx}{b}=V_{ov}^2\left[1-(1-\eta^2)\frac xL\right].$$

At the edge of saturation $u=V_{ov}\sqrt{1-x/L}$, and the mean of this square root over the channel is $2/3$. At $V_{DS}=0$ the charge is uniform and the mean is 1.

## Which conductance belongs in Nyquist's formula?

**Student:** For a switch with a small voltage across it, why not skip $\gamma$ and write $4kT$ times the conductance at the operating point?

**Lecturer:** Away from $V_{DS}=0$ there are two candidates. The differential conductance is

$$g_{ds}=\frac{dI_D}{dV_{DS}}=\frac bL\,(V_{ov}-V_{DS})=\eta\,g_{d0},$$

and the ratio of current to voltage is

$$\frac{I_D}{V_{DS}}=\frac{1+\eta}{2}\,g_{d0}.$$

Compare each with the noise conductance $\gamma g_{d0}$:

$$\gamma-\eta=\frac{(1-\eta)(2+\eta)}{3(1+\eta)},\qquad \gamma-\frac{1+\eta}{2}=\frac{(1-\eta)^2}{6(1+\eta)}.$$

Both differences vanish at $\eta=1$ and are positive for $0\le\eta<1$, so both candidates underestimate the noise once $V_{DS}>0$. The first error is linear in $1-\eta$ near zero drain voltage, the second quadratic.

**Student:** So for my switch the ratio $I_D/V_{DS}$ is the better shortcut.

**Lecturer:** Near zero drain voltage, yes. With $\delta=V_{DS}/V_{ov}=1-\eta$, the second difference turns into

$$\gamma=1-\frac{\delta}{2}+\frac{\delta^2}{6(2-\delta)}.$$

The first two terms are the shortcut. The last term is what it misses.

## A switch with numbers

**Student:** Then let's put numbers on one.

**Lecturer:** Take a model silicon nMOSFET switch at $T=$ 300 K, with $V_{GS}=$ 1.5 V and $V_{DS}=$ 50 mV. Its assumed parameters are a threshold voltage of 0.5 V, a channel mobility of 300 cm²/(V s), a gate oxide of relative permittivity 4 and thickness 5 nm, a width of 10 µm and a length of 1 µm. The results below belong to this model.

The oxide capacitance per area is $C_{ox}=\varepsilon_r\varepsilon_0/t_{ox}$. The steps are:

| Quantity | Formula | Value |
|---|---|---|
| $V_{ov}$ | $V_{GS}-V_T$ | 1.00 V |
| $g_{d0}$ | $\mu C_{ox}(W/L)V_{ov}$ | 2.13 mA/V |
| $I_D$ | $g_{d0}V_{DS}(1+\eta)/2$ | 104 µA |
| $\eta$ | $1-V_{DS}/V_{ov}$ | 0.9500 |
| $\gamma$ | $\frac23(1+\eta+\eta^2)/(1+\eta)$ | 0.9752 |
| $S_{id}$ | $4kT\gamma g_{d0}$ | 3.43 × 10⁻²³ A²/Hz |

**Student:** How much would the two shortcuts have cost me here?

**Lecturer:** Using $g_{ds}$ gives a density too low by 2.59 % of the true model value. Using $I_D/V_{DS}$ gives one too low by 0.0219 %. Setting $\gamma=1$ gives one too high by 2.54 %.

**Student:** And as a current?

**Lecturer:** The density does not depend on frequency within the premises, so the mean square current in a band of width $B$ is $S_{id}B$. For $B=$ 1 MHz the root-mean-square noise current of the switch is

$$i_{rms}=\sqrt{4kT\,\gamma\,g_{d0}\,B},$$

which comes to **5.86 nA**, with $\gamma=$ 0.9752.